How is the quantum suppression of synchrotron power derived?

Question

With ħ = c = 1, the Larmor formula gives an ultrarelativistic electron in a magnetic field the power (2/3)αm²χ², where χ = γB/B_c and B_c = m²/e. In QED this is supposed to be multiplied by g(χ) = 1 − (55√3/16)χ + 48χ² + … for small χ, while for large χ the power should grow as 0.37 αm²χ^(2/3). How do these coefficients follow from the Dirac equation, without borrowing the quantum spectrum from a book? And how large is the effect for 100 GeV electrons in a ring of 3 km bending radius?

Answer

1. Premises and conventions

I use ħ = c = 1 and Heaviside–Lorentz units, so that α = e²/(4π). The electron has mass m, charge −e and energy E = γm. There are four premises.

(a) The electron obeys the Dirac equation in a uniform, static, classical magnetic field B, and it moves perpendicular to the field.

(b) Its coupling to the quantised radiation field is treated in first order, with no photons present initially. The power I is the one-photon emission rate weighted with the photon energy, at a given E.

(c) γ ≫ 1 and B ≪ B_c. We keep the leading order in m/E, in m/E′ (E′ is the final electron energy) and in the angles between the particles' momenta.

(d) The initial spin is averaged over. The final spin and the photon polarisation are summed over.

The Lorentz force has magnitude F = eB and the orbit has radius ρ = E/F. The quantum parameter is

χ = EF/m³ = γB/B_c = γ²/(mρ).   (1)

In this notation the relativistic Larmor formula for circular motion reads

I_cl = (2/3)αγ⁴/ρ² = (2/3)αm²χ²,   (2)

and g is defined by I = I_cl g(χ).

2. Electron states

Put the z axis along the tangent to the orbit at some point, and B along y. With the vector potential A_z = −Bx, the kinetic momentum along z is Π_z = p_z − Fx and the force points along +x. Below, the vectors p, k, P, ε and the Pauli vector σ have two components, x and y, and P×ε means P_x ε_y − P_y ε_x.

Choose the Dirac matrices so that the velocity along z is diagonal. For the two-component halves ψ₊ and ψ₋ of the spinor, the Dirac equation is

i ∂ψ₊/∂t = Π_z ψ₊ + Q†ψ₋,
i ∂ψ₋/∂t = Qψ₊ − Π_z ψ₋,   Q = m + iσ·p.   (3)

Since Q†Q = QQ† = m² + p², this Hamiltonian squares to m² + p² + p_z² at B = 0, as the Dirac algebra requires.

The momentum p_z is conserved. At leading order it equals the energy, so I write E for it. Near the orbit F|x| ≪ E, and by (c) the operator i∂/∂t + Π_z acting on ψ₋ can be replaced by 2E. Then

ψ₋ = Qψ₊/(2E),
i ∂ψ₊/∂t = [E − Fx + (m² + p²)/(2E)] ψ₊.   (4)

This is a Schrödinger equation with a constant force and no spin dependence. Substitution shows that it is solved by

ψ₊ = φ exp[ iE(z − t) + i p(t)·r − i∫ᵗ (m² + p(t′)²) dt′/(2E) ],   (5)

where r = (x, y), φ is a constant unit spinor, p_y is constant and dp_x/dt = F. These states, normalised in a box, form the basis for wave packets near the orbit.

3. The emission amplitude

Let the photon have longitudinal momentum sE, with 0 < s < 1, and transverse momentum k. Its energy is ω = sE + k²/(2sE). Its two real polarisation vectors have transverse part ε, a unit vector along x or y, and transversality fixes ε_z = −ε·k/(sE).

The spatial integral in the matrix element conserves momentum, so E′ = (1 − s)E and p′ = p − k. The second relation holds at all times, because p and p′ grow at the same rate F.

Each photon mode in a volume Ω has the amplitude 1/√(2ωΩ), and there are Ω d³k/(2π)³ modes in a cell d³k of the three-dimensional photon momentum. First-order perturbation theory therefore gives the probability

dW = [α d³k/(4π²ω)] |M|²,
M = ∫ dt φ′†V(t)φ exp[iΦ(t)].   (6)

Here V is the spin matrix of the vertex, and dΦ/dt is the rate at which the phases of the final and initial states separate. To evaluate both, introduce the electron's transverse momentum relative to the photon direction,

P = p − k/s,  so that  k = s(p − P),  p′ = (1 − s)p + sP.   (7)

In dΦ/dt the longitudinal momenta cancel. When (7) is inserted, the terms in p² and p·P cancel as well:

dΦ/dt = k²/(2sE) + (m² + p′²)/(2E′) − (m² + p²)/(2E)
 = s(m² + P²)/(2E′).   (8)

The vertex follows from adding the photon's vector potential to the momenta in (3). It has the diagonal blocks ε_z and −ε_z, the upper right block −iσ·ε and the lower left block iσ·ε. Take it between the spinors (4). The block −ε_z joins two small components and is of third order in the quantities of (c), so the leading order is

V = ε_z + Q′†(iσ·ε)/(2E′) − (iσ·ε)Q/(2E),

with Q′ = m + iσ·p′. Now use (σ·p)(σ·ε) = p·ε + iσ_z p×ε, together with two consequences of (7):

p′/E′ − p/E = sP/E′,
p′/(2E′) + p/(2E) − k/(sE) = (2 − s)P/(2E′).

The result is

V = [ (2 − s) P·ε + i s σ_z P×ε + i s m σ·ε ]/(2E′).   (9)

In |M|² the vertex appears at two times t₁ and t₂, with momenta P₁ and P₂. By (d) we need S = ½ Σ Tr[V(t₁)†V(t₂)], summed over the two ε. The matrices 1, σ_z and σ·ε are orthogonal under the trace, so the three terms of (9) do not interfere. The polarisation sum turns each of the first two into a multiple of P₁·P₂ and doubles the third. Since (2 − s)² + s² = 2[1 + (1 − s)²],

S = [ D P₁·P₂ + s²m² ]/(2E′²),   D = 1 + (1 − s)².   (10)

4. From probability to power

For a given photon, P_x vanishes at one instant t₀, fixed by p_x(t₀) = k_x/s. Thus P_x = F(t − t₀). A change of k_x shifts t₀, which changes M by a phase and leaves |M|² unchanged. The integral over k_x is therefore an integral over the time of emission, with dk_x = sF dt₀, and the probability per unit t₀ is the rate.

The other two differentials are |dk_y| = s dP_y and dk_z = E ds. Multiply (6) by ω, divide by dt₀ and measure time from t₀:

dI/ds = [αEs²F/(4π²)] ∫ dP_y ∫ dt₁ dt₂ S exp[iΦ(t₂) − iΦ(t₁)],   (11)

where, by (8),

Φ(t) = [s/(2E′)] [ (m² + P_y²)t + F²t³/3 ].

The time integral in M is defined by switching the coupling on and off slowly. This amounts to moving its path slightly above the real axis, where the cubic term makes the integrand decay like a Gaussian. So t₂ runs above the real axis, and t₁, which belongs to the complex conjugate amplitude, runs the same distance below it.

5. The spectrum

Set T = (t₁ + t₂)/2, which is real, and τ = t₂ − t₁, which has a positive imaginary part. Combine T and P_y into the vector q = (FT, P_y), so that F dT dP_y = d²q. With a = sτ/(2E′),

Φ(t₂) − Φ(t₁) = a (m² + q² + F²τ²/12),
P₁·P₂ = q² − F²τ²/4.

Because Im a > 0, the integrals over q are convergent Gaussians:

∫ d²q exp(iaq²) = iπ/a,
∫ d²q q² exp(iaq²) = (iπ/a)(i/a).

For the remaining integral put τ = 2mv/F and λ = s/[χ(1 − s)]. Then a = λv/m², dτ/a = (2E′/s) dv/v, and the phase that is left is f = λ(v + v³/3). Equation (11) becomes

dI/ds = [αm²s/(4π(1 − s))] i∫ (dv/v) [ D(i/(λv) − v²) + s² ] exp(if),   (12)

along a path that passes above v = 0.

An integration by parts gives ∫ dv exp(if)/v² = iλ∫ dv (1 + v²) exp(if)/v. Hence i/(λv) in the bracket can be replaced by −(1 + v²). Since D − s² = 2(1 − s), the bracket turns into −2(1 − s) − 2Dv², and

dI/ds = [αm²s/(2π)] (−i)∫ dv [ 1/v + Dv/(1 − s) ] exp(if).   (13)

Define

u = 2λ/3 = 2s/[3χ(1 − s)].

The Airy integral and its derivative, written with modified Bessel functions, are

∫ dv exp(if) = (2/√3) K₁/₃(u),
−i∫ dv v exp(if) = (2/√3) K₂/₃(u).

Call the remaining integral J(u) = −i∫ dv exp(if)/v. Its derivative is

dJ/du = (3/2)∫ dv (1 + v²/3) exp(if).

The function (1 + v²)exp(if) is a total derivative and integrates to zero, so v² can be replaced by −1 here. This gives dJ/du = (2/√3)K₁/₃(u). On the path Im v = 1 the modulus of exp(if) is exp[−u − λ(Re v)²], so J vanishes as u → ∞. Therefore J = −(2/√3)∫_u^∞ K₁/₃(u′) du′, and

dI/ds = [αm²s/(√3 π)] [ (1 − s + 1/(1 − s)) K₂/₃(u) − ∫_u^∞ K₁/₃(u′) du′ ].   (14)

Let G(u) = ∫_u^∞ K₅/₃(u′) du′. Integrating the recurrence K₁/₃ + K₅/₃ = −2 dK₂/₃/du shows that the integral in (14) equals 2K₂/₃(u) − G(u). The spectrum is then

dI/ds = [αm²s/(√3 π)] [ G(u) + s² K₂/₃(u)/(1 − s) ].   (15)

With ω = sE at leading order, the argument is u = (ω/ω_c)(E/E′), where ω_c = (3/2)χE. Recoil thus enters through the factor E/E′, which sends u to infinity as the photon energy approaches E.

6. The total power

Put ξ = 3χ/2 and w = ξu. Then s = w/(1 + w), s ds = ξ²u du/(1 + w)³ and s²/(1 − s) = w²/(1 + w). Integrating (15) and dividing by (2) gives

g = C ∫₀^∞ u [ G(u)/(1 + w)³ + w² K₂/₃(u)/(1 + w)⁴ ] du,   (16)

with C = 9√3/(8π). The first term can be integrated by parts, using s ds = d(s²/2) and dG/du = −K₅/₃. The boundary terms vanish, since s²G behaves as u^(4/3) at small u and decays exponentially at large u. This leaves

g = C ∫₀^∞ [ u² K₅/₃(u)/(2(1 + ξu)²) + ξ²u³ K₂/₃(u)/(1 + ξu)⁴ ] du.   (17)

7. Small χ

We need the moments Lₙ = ∫₀^∞ uⁿK₅/₃ du and Nₙ = ∫₀^∞ uⁿK₂/₃ du. They follow from the Mellin transform

∫₀^∞ uⁿ K_ν(u) du = 2ⁿ⁻¹ Γ((n + 1 − ν)/2) Γ((n + 1 + ν)/2),

valid for n + 1 > ν ≥ 0. With Γ(1/3)Γ(2/3) = 2π/√3 and Γ(1/6)Γ(5/6) = 2π,

L₂ = 16π/(9√3),   L₃ = 55π/27,
L₄ = 896π/(81√3),   L₅ = 16Γ(13/6)Γ(23/6),
N₃ = 64π/(27√3),   N₄ = 385π/81.

For w > 0, Taylor's theorem with the Lagrange remainder gives

1/(1 + w)² = 1 − 2w + 3w² − 4θ₁w³,
1/(1 + w)⁴ = 1 − 4θ₂w,

where θ₁ and θ₂ lie between 0 and 1. Insert these in (17) and collect the orders.

Order 0:  C L₂/2 = 1, which reproduces the Larmor formula.
Order 1:  −Cξ L₃ = −(55√3/16)χ.
Order 2:  Cξ² (3L₄/2 + N₃) = 42χ² + 6χ² = 48χ².

The remainder is negative, and its magnitude is less than Cξ³(2L₅ + 4N₄). Hence

I = (2/3)αm²χ² [ 1 − (55√3/16)χ + 48χ² − R ],
0 < R < c₃χ³,   (18)

where c₃ = (27/8)C(2L₅ + 4N₄) ≈ 479.

The linear term comes from the G term of (15), through the recoil factor in u. The K₂/₃ term first contributes at order χ², where it supplies 6 of the 48.

The power is in fact reduced at every χ > 0. Because K₅/₃ > K₁/₃, the integrated recurrence gives G > K₂/₃. The bracket in (16) is then smaller than G(1 + w + w²)/(1 + w)⁴, which is smaller than its value G at χ = 0. Therefore g(χ) < g(0) = 1.

8. Large χ

Return to (14). At fixed s the argument u tends to zero as χ grows, and

K₂/₃(u) → ½Γ(2/3)(2/u)^(2/3) = ½Γ(2/3) [3χ(1 − s)/s]^(2/3).

The product u^(2/3)K₂/₃(u) decreases with u, since its derivative is −u^(2/3)K₁/₃(u). The limiting form is thus an upper bound. It gives a convergent integral over s, so by dominated convergence the limit can be taken under the integral sign.

The K₁/₃ integral in (14) is at most ∫₀^∞ K₁/₃ du = π/√3. Its contribution to I is at most αm²/6 in magnitude at every χ. The leading term is therefore

I ≈ [αm² Γ(2/3)(3χ)^(2/3)/(2√3 π)] ∫₀¹ s^(1/3) [ (1 − s)^(5/3) + (1 − s)^(−1/3) ] ds.

The integral is a sum of two Euler beta functions,

Γ(4/3)Γ(8/3)/Γ(4) + Γ(4/3)Γ(2/3)/Γ(2) = 64π/(81√3).

For χ ≫ 1 we obtain

I ≈ (32/243) Γ(2/3) αm² (3χ)^(2/3) = 0.3709 αm²χ^(2/3),   (19)

or g ≈ 0.556 χ^(−4/3).

9. Range of validity

Equations (17) to (19) hold under premises (a) to (d), and the small angles assumed in (c) can be checked from the result. For χ up to order one, the power comes from λ of order one, and the phase Φ restricts |P| to order m. For χ ≫ 1 it comes from s and 1 − s of order one. There λ is of order 1/χ, and the cubic term of Φ restricts |P| to order mχ^(1/3).

The angles |P|/E are therefore of order 1/γ in the first case and χ^(1/3)/γ in the second. Both are small, because γ ≫ 1 and χ = γB/B_c ≪ γ. During the emission time |P|/F the electron moves sideways by a distance of order P²/(EF). So F|x|/E is of the order of the squared angle, as the step to (4) required.

10. The ring

Take E = 100 GeV and ρ = 3 km, with a uniform field along the whole circle and the energy held at E. Restoring ħ and c,

γ = E/(mc²) = 1.96 × 10⁵,
B = E/(ecρ) = 0.111 T,
B_c = m²c²/(eħ) = 4.41 × 10⁹ T,
χ = ħγ²/(mcρ) = 4.93 × 10⁻⁶.

Premise (c) is satisfied and χ ≪ 1, so we use (18). The characteristic photon energy is ħω_c = (3/2)χE = 739 keV. The classical power per electron and the classical loss per turn are

I_cl = (2/3)αm²c⁴χ²/ħ = 7.51 × 10⁻⁶ W,
U_cl = 2πρ I_cl/c = 2.95 GeV.

In (18) the linear term is (55√3/16)χ = 2.94 × 10⁻⁵, the quadratic term is 48χ² = 1.17 × 10⁻⁹, and the bound on R is c₃χ³ = 5.7 × 10⁻¹⁴. The relative reduction of the power is

1 − g = 2.93 × 10⁻⁵.

Each electron thus radiates (1 − g)U_cl = 86.5 keV less per turn than the classical 2.95 GeV.